\textbf{Problem.} The cells of one word line store $b$ bits each and are programmed together by a staircase of gate pulses with voltage step $D$. Verify levels are spaced by $S$, and the natural program spread of the cells is $W$. A level is verified after those pulses at which one of its cells can arrive. Find the number of pulses, the number of verifies and the program time. Evaluate them for $b=5$, $S=0.2$ V and $D=0.07$ V.

\medskip
\textbf{Solution.}

\textbf{1. Premises and conventions}

Pulses are numbered $k=1,2,\dots$, and $V_i(k)$ is the threshold voltage of cell $i$ after pulse $k$. The erased state needs no programming, so the number of programmed levels is
\begin{equation}
M=2^b-1 .
\label{levels}
\end{equation}
Level $m=1,\dots,M$ has the verify voltage
\begin{equation}
V_m^{\mathrm{ver}}=V_1^{\mathrm{ver}}+x_m,\qquad x_m=(m-1)S .
\label{verifylevels}
\end{equation}

The derivation uses the following premises.

\begin{enumerate}
\item The gate amplitude of pulse $k$ is $G_k=G_1+(k-1)D$, with $0<D<S$. All pulses have the same duration.
\item A pulse raises the threshold of a cell by $g(o-c_i)$. Here $o=G_k-V_i(k-1)$ is the overdrive before the pulse, $c_i$ is a constant of the cell, and $g$ is a continuous, strictly increasing function common to all cells. It takes the value $D$ at some argument $\omega$.
\item The first pulse leaves each cell that is to be programmed with the threshold $V_i(1)=G_2-c_i-\omega$.
\item The constants $c_i$ of the cells belonging to any one level fill an interval of width $W$, the same interval for every level.
\item A verify compares all cells of the word line with one verify voltage, without error. A cell that has reached the verify voltage of its own level is inhibited, and its threshold then stays fixed. Cells do not influence one another.
\item One pulse takes the time $t_p$ and one verify at one level takes the time $t_v$, both including their set-up and recovery. Pulses and verifies follow one another without overlap.
\end{enumerate}

The symbol $\lceil y\rceil$ denotes the smallest integer not below $y$, and $\lfloor y\rfloor$ the largest integer not above $y$.

\textbf{2. Motion of one cell}

By premise 3 the overdrive before the second pulse is $G_2-V_i(1)=c_i+\omega$. The second pulse therefore shifts the threshold by $g(\omega)=D$. Suppose that the overdrive before some pulse $k\geq 2$ is $c_i+\omega$. The threshold then rises by $D$, and the next overdrive is
\begin{equation}
G_{k+1}-V_i(k)=(G_k+D)-(V_i(k-1)+D)=c_i+\omega .
\label{stationary}
\end{equation}
The overdrive repeats itself, so by induction every pulse from the second on raises the threshold of an uninhibited cell by $D$:
\begin{equation}
V_i(k)=V_i(1)+(k-1)D .
\label{ramp}
\end{equation}

Since $V_i(1)$ contains $c_i$ with coefficient $-1$, the thresholds after the first pulse fill an interval of width $W$. This width does not contain $D$, because $\omega$ shifts all cells equally.

The start amplitude is chosen such that the fastest cell passes the lowest verify level at the first pulse, by less than one step. Its threshold after that pulse is $V_1^{\mathrm{ver}}+\delta$ with
\begin{equation}
0\leq\delta<D .
\label{offset}
\end{equation}
A cell that lags behind the fastest one by $u$, where $0\leq u\leq W$, has the threshold
\begin{equation}
V(k;u)=V_1^{\mathrm{ver}}+\delta-u+(k-1)D .
\label{lag}
\end{equation}

\textbf{3. Arrival pulse and final threshold}

A cell of level $m$ arrives at the first pulse for which $V(k;u)\geq V_m^{\mathrm{ver}}$. Inserting (\ref{verifylevels}) and (\ref{lag}) turns this condition into
\begin{equation}
k-1\geq\frac{x_m+u-\delta}{D} .
\label{condition}
\end{equation}
The right-hand side exceeds $-1$ because $x_m+u\geq 0$ and $\delta<D$. Its rounded-up value is therefore not negative, and the smallest admissible pulse number is
\begin{equation}
k_m(u)=1+\left\lceil\frac{x_m+u-\delta}{D}\right\rceil .
\label{arrival}
\end{equation}

With $z=(x_m+u-\delta)/D$, the final threshold lies above the verify voltage by
\begin{equation}
V(k_m;u)-V_m^{\mathrm{ver}}=D\left(\lceil z\rceil-z\right),
\label{excess}
\end{equation}
which is at least zero and less than $D$. The cells of level $m$ thus end between $V_m^{\mathrm{ver}}$ and $V_m^{\mathrm{ver}}+D$, and a gap of at least $S-D$ separates them from the verify voltage of the next level. The spread $W$ does not enter this bound of $D$ on the width of the final distribution; it affects the time, as the next steps show.

\textbf{4. Number of pulses}

The arrival pulse (\ref{arrival}) does not decrease when $x_m$ or $u$ grows. The last arrival is therefore that of the slowest cell, $u=W$, of the highest level, $m=M$. Define the distance
\begin{equation}
L=(M-1)S+W=(2^b-2)S+W .
\label{distance}
\end{equation}
The staircase ends when this cell has arrived, so the number of pulses is
\begin{equation}
N_p=1+\left\lceil\frac{L-\delta}{D}\right\rceil .
\label{pulses}
\end{equation}
The distance contains $M-1$ spacings, and not $M$, because the first pulse already brings the fastest cell to the lowest programmed level.

\textbf{5. Number of verifies}

For level $m$ the first and last arrival pulses belong to $u=0$ and $u=W$:
\begin{equation}
a_m=1+\left\lceil\frac{x_m-\delta}{D}\right\rceil,\qquad
e_m=1+\left\lceil\frac{x_m+W-\delta}{D}\right\rceil .
\label{window}
\end{equation}

Every pulse between them is also an arrival pulse. To see this, let the argument of the rounding run continuously from $p=(x_m-\delta)/D$ to $q=(x_m+W-\delta)/D$. An integer $j$ with $\lceil p\rceil<j<\lceil q\rceil$ satisfies $p<j<q$, so the argument takes the value $j$, and there its rounded-up value is $j$. The end values $\lceil p\rceil$ and $\lceil q\rceil$ are taken at $p$ and $q$.

The window of level $m$ therefore consists of all pulses from $a_m$ to $e_m$, both included. Before $a_m$ no cell of the level can pass, and after $e_m$ none is left to pass. The level needs
\begin{equation}
n_m=e_m-a_m+1
=1+\left\lceil\frac{x_m+W-\delta}{D}\right\rceil-\left\lceil\frac{x_m-\delta}{D}\right\rceil
\label{perlevel}
\end{equation}
verifies, and the whole operation needs
\begin{equation}
N_v=\sum_{m=1}^{M}n_m .
\label{verifies}
\end{equation}

By premise 6 the program time is the sum of the two contributions:
\begin{equation}
t_{\mathrm{prog}}=N_p\,t_p+N_v\,t_v .
\label{time}
\end{equation}
Equations (\ref{pulses}), (\ref{perlevel}) and (\ref{verifies}) give this time for any start offset $\delta$.

\textbf{6. Removing the rounding}

The offset $\delta$ depends on how the start amplitude falls relative to the fastest cell. Let $\theta=\delta/D$ be uniformly distributed over $0\leq\theta<1$ from one program operation to another, and let a bar denote the mean over $\theta$. The means follow from one lemma: for every real $y$,
\begin{equation}
\int_0^1\lceil y-\theta\rceil\,d\theta=y .
\label{lemma}
\end{equation}

For the proof write $y=n+f$ with integer $n$ and $0\leq f<1$. If $0\leq\theta<f$, then $0<f-\theta<1$ and $\lceil y-\theta\rceil=n+1$. If $f\leq\theta<1$, then $-1<f-\theta\leq0$ and $\lceil y-\theta\rceil=n$. The integral is therefore
\begin{equation}
f(n+1)+(1-f)n=n+f=y .
\label{proof}
\end{equation}

Applying the lemma to (\ref{pulses}) with $y=L/D$ gives
\begin{equation}
\overline{N}_p=1+\frac{(2^b-2)S+W}{D} .
\label{meanpulses}
\end{equation}
Applying it to both rounded terms of (\ref{perlevel}) gives
\begin{equation}
\overline{n}_m=1+\frac{x_m+W}{D}-\frac{x_m}{D}=1+\frac{W}{D} .
\label{meanwindow}
\end{equation}
The position $x_m$ of the level has cancelled, so every level contributes the same mean number. Summing over the $M$ levels yields
\begin{equation}
\overline{N}_v=(2^b-1)\left(1+\frac{W}{D}\right) .
\label{meanverifies}
\end{equation}
The mean program time is
\begin{equation}
\overline{t}_{\mathrm{prog}}=
\left[1+\frac{(2^b-2)S+W}{D}\right]t_p
+(2^b-1)\left(1+\frac{W}{D}\right)t_v .
\label{meantime}
\end{equation}

The deviation of a single operation from this mean is bounded. The proof of the lemma shows that $\lceil y-\theta\rceil$ differs from $y$ by less than 1, hence $|N_p-\overline{N}_p|<1$. For the windows, use $r\leq\lceil r\rceil<r+1$ for any real $r$. With $r=(x_m-\delta)/D$ this gives
\begin{equation}
\frac{W}{D}-1<\left\lceil r+\frac{W}{D}\right\rceil-\lceil r\rceil<\frac{W}{D}+1 .
\label{bounds}
\end{equation}
The difference in the middle is an integer, so it equals $\lfloor W/D\rfloor$ or $\lceil W/D\rceil$. Each $n_m$ then differs from its mean by less than 1, and $|N_v-\overline{N}_v|<M$. Together,
\begin{equation}
\left|t_{\mathrm{prog}}-\overline{t}_{\mathrm{prog}}\right|<t_p+M\,t_v .
\label{timebound}
\end{equation}

\textbf{7. Check by counting pulse by pulse}

The sum (\ref{verifies}) counts pairs of a level and a pulse, level by level. The same pairs can be counted pulse by pulse. Level $m$ has opened its window by pulse $k$ if its fastest cell has arrived, that is, if $(m-1)S\leq\delta+(k-1)D$. The number of opened windows is
\begin{equation}
A_k=\min\left\{M,\;1+\left\lfloor\frac{\delta+(k-1)D}{S}\right\rfloor\right\} .
\label{opened}
\end{equation}
A window has closed before pulse $k$ if the slowest cell of the level had arrived by pulse $k-1$, that is, if $(m-1)S\leq\delta+(k-2)D-W$. The number of closed windows is
\begin{equation}
F_k=\min\left\{M,\;\max\left\{0,\;1+\left\lfloor\frac{\delta+(k-2)D-W}{S}\right\rfloor\right\}\right\} .
\label{closed}
\end{equation}
After pulse $k$ there are $A_k-F_k$ verifies, and
\begin{equation}
N_v=\sum_{k=1}^{N_p}(A_k-F_k)
\label{doublecount}
\end{equation}
must agree with (\ref{verifies}). This sum provides a second evaluation of $N_v$ in the illustration.

\textbf{8. Consequences}

\emph{Saving by windows.} If all $M$ levels were verified after every pulse, the mean number of verifies would be $M\overline{N}_p$. The windows save
\begin{equation}
M\overline{N}_p-\overline{N}_v
=M\left(1+\frac{L}{D}\right)-M\left(1+\frac{W}{D}\right)
=\frac{M(M-1)S}{D}
\label{saving}
\end{equation}
verifies on average. The spread $W$ cancels, since it prolongs the staircase and each window by the same mean number of pulses.

\emph{Choice of step.} Collecting the terms of (\ref{meantime}) by powers of $D$ gives
\begin{equation}
\overline{t}_{\mathrm{prog}}=t_p+M\,t_v+\frac{L\,t_p+M\,W\,t_v}{D} .
\label{stepform}
\end{equation}
The mean time falls as $D$ grows, while the guaranteed gap $S-D$ shrinks. A prescribed mean time $T>t_p+M\,t_v$ is met by the step
\begin{equation}
D=\frac{L\,t_p+M\,W\,t_v}{T-t_p-M\,t_v},
\label{steprequired}
\end{equation}
provided that this value is less than $S$.

\emph{One more bit.} Let $b$ increase to $b+1$ at fixed $S$, $W$, $D$, $t_p$ and $t_v$. Both $2^b-2$ and $2^b-1$ then increase by $2^b$, and the mean time increases by
\begin{equation}
\Delta\overline{t}_{\mathrm{prog}}
=2^b\left[\frac{S}{D}\,t_p+\left(1+\frac{W}{D}\right)t_v\right] .
\label{morebits}
\end{equation}
Each added level thus costs $S/D$ further pulses and one further window.

\textbf{9. Numerical illustration}

The given data are $b=5$, $S=0.2$ V and $D=0.07$ V. The model further assumes a natural spread $W=1.5$ V, a start offset $\delta=0.035$ V, a pulse time $t_p=10$ $\mu$s and a verify time $t_v=8$ $\mu$s. The times below are results of this model.

From (\ref{levels}) there are $M=31$ programmed levels. The distance (\ref{distance}) is
\begin{equation}
L=30\times 0.2\;\mathrm{V}+1.5\;\mathrm{V}=7.5\;\mathrm{V} .
\end{equation}
In units of the step, $L/D=107.14$, $W/D=21.43$ and $\delta/D=0.5$. Equation (\ref{pulses}) gives
\begin{equation}
N_p=1+\left\lceil 107.14-0.5\right\rceil=108 .
\end{equation}

By (\ref{bounds}) every window contains either 22 or 23 verifies. Evaluating (\ref{perlevel}) for all levels gives 19 windows of the shorter and 12 of the longer kind, so that
\begin{equation}
N_v=19\times 22+12\times 23=694 .
\end{equation}
The pulse-by-pulse sum (\ref{doublecount}) gives 694 as well. The lowest level is verified after pulses 1 to 22, and the highest after pulses 87 to 108.

The program time (\ref{time}) is
\begin{equation}
t_{\mathrm{prog}}=1.080\;\mathrm{ms}+5.552\;\mathrm{ms}=6.632\;\mathrm{ms} .
\end{equation}
The verifies take the larger part of it. The formulas averaged over the start offset give $\overline{N}_p=108.14$, $\overline{N}_v=695.29$ and
\begin{equation}
\overline{t}_{\mathrm{prog}}=6.644\;\mathrm{ms},
\end{equation}
which differs from the time of the single operation by less than the bound $t_p+M\,t_v=0.258$ ms.

Verifying all levels after every pulse would require $M N_p=3348$ verifies and a time of 27.864 ms. With windows, the five-bit word line of the model is programmed in
\begin{equation}
t_{\mathrm{prog}}=6.63\;\mathrm{ms} .
\end{equation}